# The Ewald surface term between vacuum and tin-foil boundaries, derived twice: a numerical check

```python
# Result under test (Hartree atomic units). Neutral cell, charges q_i at r_i, volume V,
# dipole M = sum q_i r_i. Whole cells n are summed with a weight w(n):
#   E[w] = 1/2 sum_ij q_i q_j sum'_n w(n)/|r_i - r_j - n|.
# Vacuum: E = E_tf + 2 pi M.N.M/V, with E_tf the Ewald energy without G=0 (tin foil) and
# N the depolarization tensor of the summation region (sphere: 1/3).
# Sphere in a dielectric eps: E = E_tf + 2 pi M^2/((2 eps+1) V).
# Ellipsoid in eps: surface term (2 pi/V) sum_a N_a M_a^2/(eps + N_a (1-eps)).
# Central cell of a large spherical cluster of Nc cells, centred in a cavity of radius ac,
# with filling eta = 3 Nc V/(4 pi ac^3) (off-centre cells differ at order 1/R):
#   E = E_tf + (2 pi M^2/3V)(1 - 2 eta (eps-1)/(2 eps+1)).
# Example: point-ion fluorite (CaF2) model, charges +2,-1,-1, cube edge 10 bohr.
import numpy as np
import sympy as sp
from scipy.special import erf, erfc
from scipy.integrate import quad
from scipy.spatial.transform import Rotation
from scipy.constants import physical_constants
pi = np.pi
EV = physical_constants['Hartree energy in eV'][0]

def lattice_points(B, rmax):
    m = np.ceil(rmax*np.linalg.norm(np.linalg.inv(B), axis=0)).astype(int)
    g = np.meshgrid(*[np.arange(-k, k+1.0) for k in m], indexing='ij')
    p = np.stack([x.ravel() for x in g], 1) @ B
    return p[np.einsum('ij,ij->i', p, p) <= rmax**2 + 1e-7]

def ewald(B, q, pos, alpha):
    V = abs(np.linalg.det(B))
    n = lattice_points(B, 6.5/alpha + 20.0)
    e = -alpha/np.sqrt(pi)*np.sum(q**2)
    for i in range(len(q)):
        for j in range(len(q)):
            d = np.linalg.norm(pos[i]-pos[j]-n, axis=1)
            d = d[d > 1e-9]
            e += 0.5*q[i]*q[j]*np.sum(erfc(alpha*d)/d)
    G = lattice_points(2*pi*np.linalg.inv(B).T, 13*alpha)
    G2 = np.sum(G**2, 1)
    G, G2 = G[G2 > 1e-12], G2[G2 > 1e-12]
    S = np.exp(1j*G @ pos.T) @ q
    return e + 2*pi/V*np.sum(np.exp(-G2/(4*alpha**2))/G2*abs(S)**2)

def direct(q, pos, n, w, n0=np.zeros(3)):
    keep = w > 1e-16
    n, w = n[keep]-n0, w[keep]
    e = 0.0
    for i in range(len(q)):
        for j in range(len(q)):
            v = pos[i]-pos[j]-n
            d = np.sqrt(np.einsum('ij,ij->i', v, v))
            ok = d > 1e-9
            e += 0.5*q[i]*q[j]*np.sum(w[ok]/d[ok])
    return e

def plateau(n, s, R, sigma, rot=np.eye(3)):
    rho = np.linalg.norm((n @ rot)/np.array(s, float), axis=1)
    return 0.5*erfc((rho-R)/sigma)

def depol(s):
    s2 = np.array(s, float)**2
    f = lambda u, a: np.exp(u)/((np.exp(u)+s2[a])*np.sqrt(np.prod(np.exp(u)+s2)))
    return np.array([0.5*np.sqrt(np.prod(s2))*quad(f, -45, 35, args=(a,), limit=500,
                     epsabs=1e-14, epsrel=1e-12)[0] for a in range(3)])

def interior_field(b, c, eps, m, half, nsrc):
    # unit polarization along z (m=0) or x (m=1) in a spheroid (b,b,c); collocation of
    # phi and D continuity; inside solid harmonics, outside sources on the axis
    th = (np.arange(160)+0.5)*pi/160
    nx, nz = np.sin(th)/b, np.cos(th)/c
    nn = np.hypot(nx, nz); nx, nz = nx/nn, nz/nn
    h = 1e-30
    x, z = b*np.sin(th)+1j*h*nx, c*np.cos(th)+1j*h*nz
    H = [np.ones_like(x), z] if m == 0 else [np.zeros_like(x), x]
    for l in range(1, 8):
        H.append(((2*l+1)*z*H[l]-(l+m)*(x*x+z*z)*H[l-1])/(l-m+1))
    inside = np.array(H[m:]).T
    out = []
    for zk in half*np.polynomial.legendre.leggauss(nsrc)[0]:
        d = np.sqrt(x*x+(z-zk)*(z-zk))
        out.append(1/d if m == 0 else x/(d*d*d))
    out = np.array(out).T
    A = np.block([[inside.real, -out.real], [inside.imag/h, -eps*out.imag/h]])
    rhs = np.concatenate([np.zeros(160), 4*pi*(nz if m == 0 else nx)])
    sol = np.linalg.lstsq(A, rhs, rcond=None)[0]
    assert np.max(abs(A @ sol-rhs)) < 1e-5
    return -sol[1-m]

# symbolic: cavity reaction coefficient and Gaussian G=0 expansion
l_, e_, A_, B_ = sp.symbols('l e A B')
sol = sp.solve([1+A_-B_, -(l_+1)+l_*A_+e_*(l_+1)*B_], [A_, B_])
assert sp.simplify(sol[A_]+(l_+1)*(e_-1)/((l_+1)*e_+l_)) == 0
s_, r_ = sp.symbols('s r', positive=True)
ser = sp.series((sp.pi/s_)**sp.Rational(3, 2)*sp.erf(sp.sqrt(s_)*r_)/r_, r_, 0, 4).removeO()
assert sp.simplify(ser-(2*sp.pi/s_-2*sp.pi*r_**2/3)) == 0
sg, rg = 0.3, 1.7
num = 4*pi*(quad(lambda x: x*x*np.exp(-sg*x*x), 0, rg)[0]/rg
            + quad(lambda x: x*np.exp(-sg*x*x), rg, np.inf)[0])
assert abs(num-(pi/sg)**1.5*erf(np.sqrt(sg)*rg)/rg) < 1e-7

# depolarization factors: angular quadrature, trace, limits
axes = np.array([1.0, 1.4, 2.0])
mu, wm = np.polynomial.legendre.leggauss(80)
ph = np.arange(160)*2*pi/160
st = np.sqrt(1-mu**2)[:, None]
k = np.array([st*np.cos(ph), st*np.sin(ph), mu[:, None]+0*ph])
wt = wm[:, None]/320*np.prod(axes)/np.einsum('a,aij->ij', axes**2, k**2)**1.5
Ntri = depol(axes)
assert np.allclose(np.einsum('aij,ij->a', k**2, wt), Ntri, atol=1e-9)
assert abs(Ntri.sum()-1) < 1e-10 and np.allclose(depol([1, 1, 1]), 1/3, atol=1e-10)
Nslab, Nneedle = depol([100, 100, 1])[2], depol([1, 1, 100])[2]
assert abs(1-Nslab-pi/200) < 5e-4 and Nneedle < 1e-3
print(f"N_z disc 100:100:1 = {Nslab:.5f}; needle 1:1:100 = {Nneedle:.6f}")

# low-symmetry test: triclinic cell, tilted triaxial ellipsoid
Bt = np.array([[9, 0, 0], [2, 8, 0], [1, -1.5, 10.0]])
qt = np.array([1.5, -1.0, 0.7, -1.2])
pt = np.array([[0, 0, 0], [3, 1, 2], [-1, 4, 3], [2, -2, 6.0]])
rot = Rotation.from_euler('zyz', [0.4, 0.9, -0.6]).as_matrix()
Nt, Mt, Vt = rot @ np.diag(Ntri) @ rot.T, qt @ pt, abs(np.linalg.det(Bt))
rij = pt[:, None]-pt[None]
assert abs(np.einsum('i,j,ija,ab,ijb', qt, qt, rij, Nt, rij)+2*Mt @ Nt @ Mt) < 1e-9
nt = lattice_points(Bt, 416.0)
dt = direct(qt, pt, nt, plateau(nt, axes, 112.0, 16.0, rot))-ewald(Bt, qt, pt, 0.3)
assert abs(dt-2*pi*Mt @ Nt @ Mt/Vt) < 1e-8
print(f"triclinic test: direct-Ewald = {dt:.9f} Ha, formula = {2*pi*Mt@Nt@Mt/Vt:.9f} Ha")

# fluorite model
a = 10.0
B = a/2*np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0.0]])
V = abs(np.linalg.det(B)); q = np.array([2.0, -1.0, -1.0]); r0 = np.sqrt(3)*a/4
cells = {c: a/4*np.array([[0, 0, 0], [1, 1, 1], f], float) for c, f in
         zip('ABC', [[-1, -1, -1], [1, 1, -1], [1, -1, 1]])}
M = {c: q @ p for c, p in cells.items()}
Etf = ewald(B, q, cells['A'], 0.3)
assert abs(Etf-ewald(B, q, cells['A'], 0.5)) < 1e-10
for c in 'BC':
    assert abs(Etf-ewald(B, q, cells[c], 0.4)) < 1e-10
print(f"a = {a:.1f} bohr, V = {V:.1f} bohr^3, r0(Ca-F) = {r0:.6f} bohr")
print(f"E_tf = {Etf:.8f} Ha = {Etf*EV:.4f} eV per cell; -E_tf*r0 = {-Etf*r0:.6f} Ha bohr")
for c in 'ABC':
    print(f"cell {c}: M = {np.round(M[c], 6)+0.0} e bohr, M^2 = {M[c]@M[c]:.3f} e^2 bohr^2")
n = lattice_points(B, 390.0); n2 = np.sum(n**2, 1)
for name, s in [('sphere', (1, 1, 1)), ('prolate 1:1:2', (1, 1, 2)), ('oblate 3:3:1', (3, 3, 1))]:
    N, w = depol(s), plateau(n, s, 70.0, 10.0)
    print(f"{name}: N_x = {N[0]:.6f}, N_z = {N[2]:.6f}")
    for c in 'ABC':
        E, surf = direct(q, cells[c], n, w), 2*pi*(N @ M[c]**2)/V
        assert abs(E-Etf-surf) < 1e-8
        print(f"  cell {c}: direct = {E:.8f} Ha, surface formula = {surf:.8f} Ha")
pB, MB = cells['B'], M['B']
Svac = 2*pi*(MB @ MB)/(3*V)
Eoff = direct(q, pB, n, plateau(n, (1, 1, 1), 110.0, 10.0), np.array([20.0, 10.0, 30.0]))
assert abs(Eoff-Etf-Svac) < 1e-8
print(f"sphere R=110 bohr, cell B at (20,10,30) bohr: direct = {Eoff:.8f} Ha")
g = [direct(q, pB, n, np.exp(-s*n2/a**2)) for s in (0.08, 0.04, 0.02)]
Eg = (g[0]-6*g[1]+8*g[2])/3
assert abs(Eg-Etf-Svac) < 5e-5
print(f"Gaussian weight s*a^2=0.08,0.04,0.02: {g[0]:.6f} {g[1]:.6f} {g[2]:.6f} Ha")
print(f"  extrapolated to s=0: {Eg:.6f} Ha")
L = 120.0
wbox = np.prod(0.5*(erf((n+L)/10.0)-erf((n-L)/10.0)), axis=1)
solid = lambda d: 4*np.arctan(L*L/(d*np.sqrt(2*L*L+d*d)))
box = []
for z0 in (0.0, 50.0):
    Nzz = (solid(L-z0)+solid(L+z0))/(4*pi)
    E = direct(q, pB, n, wbox, np.array([0, 0, z0])); box.append(E)
    surf = 2*pi*(MB[0]**2+MB[1]**2)*(1-Nzz)/2/V
    assert abs(E-Etf-surf) < 5e-4
    print(f"cube L=120, B at z={z0:.0f} bohr: N_zz={Nzz:.5f}, dE={E-Etf:.5f}, formula={surf:.5f} Ha")
assert abs(box[0]-box[1]) > 0.02
pu = cells['A'].copy(); pu[0, 2] += 0.2; Mu = q @ pu
du = direct(q, pu, n, plateau(n, (1, 1, 1), 70.0, 10.0))-ewald(B, q, pu, 0.35)
assert abs(du-2*pi*(Mu @ Mu)/(3*V)) < 1e-8
print(f"cell A, Ca moved 0.2 bohr: M_z = {Mu[2]:.3f} e bohr, direct-Ewald = {du:.8f} Ha")

# dielectric boundary problem by collocation
Npro = depol([1, 1, 2])
for eps in (1.0, 2.0, 5.0, 80.0):
    for m in (0, 1):
        assert abs(interior_field(1, 1, eps, m, 0.4, 14)+4*pi/(2*eps+1)) < 1e-6
        Na = Npro[2] if m == 0 else Npro[0]
        assert abs(interior_field(1, 2, eps, m, np.sqrt(3), 24)+4*pi*Na/(eps+Na*(1-eps))) < 1e-6
print(f"sphere eps=5: E_in/P collocation = {interior_field(1, 1, 5.0, 0, 0.4, 14):.7f}")
for c in 'BC':
    print(f"prolate 1:1:2, eps=5, cell {c}: surface = "
          f"{2*pi/V*np.sum(Npro*M[c]**2/(5+Npro*(1-5))):.6f} Ha")

# explicit sharp clusters of cell B in a cavity
epslist = [1.0, 2.0, 5.0, 80.0, np.inf]
coef = lambda l, e: 1.0 if np.isinf(e) else (l+1)*(e-1)/((l+1)*e+l)
res, etas = {}, []
for R, tol in ((120.0, 6e-4), (240.0, 2e-4)):
    nc = n[n2 <= R*R+1e-7]; ac = R+r0+1.0
    eta = 3*len(nc)*V/(4*pi*ac**3); etas.append(eta)
    Ed = direct(q, pB, nc, np.ones(len(nc)))
    assert abs(Ed-Etf-Svac) < tol/2
    S, kelvin = np.zeros(9), 0.0
    for i in range(3):
        for j in range(3):
            rj = nc+pB[j]
            t, u = rj @ pB[i]/ac**2, np.sum(rj**2, 1)*(pB[i] @ pB[i])/ac**4
            pre = 0.5*q[i]*q[j]/ac
            kelvin -= pre*np.sum(1/np.sqrt(1-2*t+u))
            T0, T1 = np.ones_like(t), t
            S[0] += pre*T0.sum(); S[1] += pre*T1.sum()
            for l in range(1, 8):
                T0, T1 = T1, ((2*l+1)*t*T1-l*u*T0)/(l+1)
                S[l+1] += pre*T1.sum()
    assert abs(kelvin+S.sum()) < 1e-8
    print(f"R={R:.0f} bohr: Nc={len(nc)}, ac={ac:.3f} bohr, eta={eta:.5f}, direct={Ed:.6f} Ha")
    print(f"  Kelvin image energy = {kelvin:.6f} Ha, l=2 part = {-S[2]:.6f} Ha")
    for e in epslist:
        E = Ed-sum(coef(l, e)*S[l] for l in range(9))
        assert abs(E-Etf-Svac*(1-coef(1, e)*eta)) < tol
        res[R, e] = E-Etf
assert 1.6 < (1-etas[0])/(1-etas[1]) < 2.2
print("cell B, E-E_tf (Ha): eps, R=120, R=240, 1/R extrapolation, formula, formula in eV")
for e in epslist:
    ex, f = 2*res[240.0, e]-res[120.0, e], 2*pi*(MB @ MB)/((2*e+1)*V)
    assert abs(ex-f) < 8e-3
    print(f"  eps={e:g}: {res[120.0, e]:.5f} {res[240.0, e]:.5f} {ex:.5f} {f:.6f} {f*EV:.4f}")
print(f"cell B vacuum sphere: E = {Etf+Svac:.8f} Ha = {(Etf+Svac)*EV:.4f} eV")
print("done: every assertion held")
```

Output:

```
N_z disc 100:100:1 = 0.98449; needle 1:1:100 = 0.000430
triclinic test: direct-Ewald = 0.190253130 Ha, formula = 0.190253130 Ha
a = 10.0 bohr, V = 250.0 bohr^3, r0(Ca-F) = 4.330127 bohr
E_tf = -1.16365752 Ha = -31.6647 eV per cell; -E_tf*r0 = 5.038785 Ha bohr
cell A: M = [0. 0. 0.] e bohr, M^2 = 0.000 e^2 bohr^2
cell B: M = [-5. -5.  0.] e bohr, M^2 = 50.000 e^2 bohr^2
cell C: M = [-5.  0. -5.] e bohr, M^2 = 50.000 e^2 bohr^2
sphere: N_x = 0.333333, N_z = 0.333333
  cell A: direct = -1.16365752 Ha, surface formula = 0.00000000 Ha
  cell B: direct = -0.74477850 Ha, surface formula = 0.41887902 Ha
  cell C: direct = -0.74477850 Ha, surface formula = 0.41887902 Ha
prolate 1:1:2: N_x = 0.413218, N_z = 0.173564
  cell A: direct = -1.16365752 Ha, surface formula = 0.00000000 Ha
  cell B: direct = -0.64439247 Ha, surface formula = 0.51926505 Ha
  cell C: direct = -0.79497152 Ha, surface formula = 0.36868600 Ha
oblate 3:3:1: N_x = 0.182306, N_z = 0.635389
  cell A: direct = -1.16365752 Ha, surface formula = 0.00000000 Ha
  cell B: direct = -0.93456561 Ha, surface formula = 0.22909192 Ha
  cell C: direct = -0.64988495 Ha, surface formula = 0.51377257 Ha
sphere R=110 bohr, cell B at (20,10,30) bohr: direct = -0.74477850 Ha
Gaussian weight s*a^2=0.08,0.04,0.02: -0.744798 -0.744794 -0.744788 Ha
  extrapolated to s=0: -0.744779 Ha
cube L=120, B at z=0 bohr: N_zz=0.33333, dE=0.41877, formula=0.41888 Ha
cube L=120, B at z=50 bohr: N_zz=0.37600, dE=0.39196, formula=0.39207 Ha
cell A, Ca moved 0.2 bohr: M_z = 0.400 e bohr, direct-Ewald = 0.00134041 Ha
sphere eps=5: E_in/P collocation = -1.1423973
prolate 1:1:2, eps=5, cell B: surface = 0.155137 Ha
prolate 1:1:2, eps=5, cell C: surface = 0.102896 Ha
R=120 bohr: Nc=28897, ac=125.330 bohr, eta=0.87607, direct=-0.744779 Ha
  Kelvin image energy = -0.367186 Ha, l=2 part = -0.000219 Ha
R=240 bohr: Nc=231477, ac=245.330 bohr, eta=0.93564, direct=-0.744779 Ha
  Kelvin image energy = -0.391979 Ha, l=2 part = -0.000061 Ha
cell B, E-E_tf (Ha): eps, R=120, R=240, 1/R extrapolation, formula, formula in eV
  eps=1: 0.41888 0.41888 0.41888 0.418879 11.3983
  eps=2: 0.27201 0.26209 0.25217 0.251327 6.8390
  eps=5: 0.15184 0.13380 0.11577 0.114240 3.1086
  eps=80: 0.05853 0.03420 0.00987 0.007805 0.2124
  eps=inf: 0.05169 0.02690 0.00211 0.000000 0.0000
cell B vacuum sphere: E = -0.74477850 Ha = -20.2665 eV
done: every assertion held
```
